# Finite central potential in the origin behaviour of Dirac radial functions

## Statement

**Conventions.** Atomic units are used, with $c=1/\alpha$, and $E$ excludes the rest energy. The spinor is $r^{-1}(P\,\chi_{\kappa m},\, iQ\,\chi_{-\kappa m})$, with $\kappa=l$ for $j=l-\tfrac12$ and $\kappa=-(l+1)$ for $j=l+\tfrac12$. The radial equations are

$$P'+\frac{\kappa}{r}P=D\,Q,\qquad Q'-\frac{\kappa}{r}Q=-W\,P,\qquad W=\frac{E-V}{c},\quad D=2c+W .$$

**Result.** Let $V$ be continuous at the origin, with finite $V(0)\neq E$ and $2c^2+E-V(0)\neq0$. The square-integrable solutions start as follows.

- For $\kappa=-(l+1)$: $P\propto r^{l+1}$ and $Q\propto r^{l+2}$, with $\dfrac{Q}{rP}\to-\dfrac{E-V(0)}{(2l+3)c}$.
- For $\kappa=l\ge1$: $P\propto r^{l+1}$ and $Q\propto r^{l}$, with $\dfrac{rQ}{P}\to\dfrac{(2l+1)c}{2c^2+E-V(0)}$.

**The assumption examined** is that $V(0)$ is finite. It is dropped by taking a point nucleus, $V=-Z/r+U$ with constant $U$. Put $a=Z/c$. For $\kappa=l$ and $a<l$, with $\gamma=\sqrt{l^2-a^2}>\tfrac12$, both components then start as $r^\gamma$, and

$$\lim_{r\to0}\frac PQ=\frac{a}{l+\gamma}=\frac{a}{2l}+O(a^3),\qquad \gamma=l-\frac{a^2}{2l}+O(a^4).$$

The first correction is therefore a term $\dfrac{a}{2l}\,r^l$ in $P$, one power below the $r^{l+1}$ of the finite nucleus. The exponent of $Q$ shifts in the next order, by $-a^2/(2l)$.

**Size for Bi 3d$_{3/2}$** ($Z=$ 83, $l=\kappa=2$):

| Quantity at the origin | Finite $V(0)$ | Point nucleus |
|---|---|---|
| Exponent of $P$ | 3 | 1.906 |
| Exponent of $Q$ | 2 | 1.906 |
| Limit of $P/Q$ | 0 | 0.155 |

The first-order value of the last entry is $a/4=$ 0.151.

## Where finiteness enters

Multiply the radial equations by $r$. The potential then appears as $rV/c$ beside the pure number $\kappa$. If $V(0)$ is finite, $rV\to0$, so $\kappa$ alone fixes the exponent of the component that is larger near the origin. The exponent of the other component follows below from finite, nonzero $D(0)$ or $W(0)$.

For $\kappa=l$ the equations can be written as

$$(r^lP)'=r^lD\,Q,\qquad (r^{-l}Q)'=-r^{-l}W\,P .$$

The solution starting with $P\propto r^{-l}$ is not square integrable for $l\ge1$. The other one has $Q\simeq q_0r^l$, and integration of the first equation gives

$$P=r^{-l}\int_0^r t^lD(t)Q(t)\,dt\simeq\frac{D(0)}{2l+1}\,q_0\,r^{l+1}.$$

The second equation then changes $r^{-l}Q$ by a term of order $r^2$, which leaves the leading term intact. Since $D(0)=[2c^2+E-V(0)]/c$, the stated ratio follows.

For $\kappa=-(l+1)$ the regular solution has $P\simeq p_0r^{l+1}$. The second radial equation becomes $(r^{l+1}Q)'=-r^{l+1}WP$, so that

$$Q\simeq-\frac{W(0)}{2l+3}\,p_0\,r^{l+2}.$$

## The point nucleus

Now $rV\to-Z$, and the potential competes with $\kappa$. Insert $P\simeq p_0r^s$ and $Q\simeq q_0r^s$ for $\kappa=l$. The terms of order $r^{s-1}$ give

$$(s+l)p_0=a\,q_0,\qquad (s-l)q_0=-a\,p_0 .$$

A nonzero solution requires $s^2=l^2-a^2$. For $\gamma>\tfrac12$ the root $s=-\gamma$ is not square integrable, so $s=\gamma$. The first condition gives $p_0/q_0=a/(l+\gamma)$. Expansion of the root and of this quotient in $a$ yields the two series in the statement.

## The first correction at finite distance

The size of the nucleus decides where the new term appears. Write the potential as $V=-Zv(r)+U$. A point nucleus has $v=1/r$. A uniformly charged sphere of radius $R$ has

$$v=\frac{3}{2R}-\frac{r^2}{2R^3}\quad(r\le R),\qquad v=\frac1r\quad(r\ge R).$$

Then $D=D_U+av$ with $D_U=2c+(E-U)/c$. Hold $c$ and $E-U$ fixed, count $a$ and all radii as first-order small, and keep the ratios of radii fixed. To lowest order $Q=q_*r^l$, where $q_*$ is set at a reference radius $r_0$. The integral for $P$ gives, for the point nucleus,

$$\frac{P}{q_*r^l}=\frac{a}{2l}+\frac{D_U\,r}{2l+1}.$$

The second equation turns the first term into a relative change $\dfrac{a^2}{2l}\ln\dfrac{r_0}{r}$ of $r^{-l}Q$. This is the expansion of $(r/r_0)^{-a^2/(2l)}$, in agreement with the shift of $\gamma$.

For the sphere and $r\ge R$, the integral of $t^{2l}v$ is smaller than that of $t^{2l-1}$ by

$$R^{2l}\left[\frac1{2l}-\frac{3}{2(2l+1)}+\frac{1}{2(2l+3)}\right]=\frac{3R^{2l}}{2l(2l+1)(2l+3)} .$$

Hence, in first order and outside the sphere,

$$\frac PQ=\frac{a}{2l}\left[1-\frac{3}{(2l+1)(2l+3)}\left(\frac Rr\right)^{2l}\right]+\frac{D_U\,r}{2l+1}.$$

A finite $V(0)$ thus removes the $r^l$ term at the origin, while outside the sphere the term remains with a reduction that falls as $(R/r)^{2l}$. At the surface the reduction is the fraction $3/35$ for $l=2$.

## Size in the Bi 3d$_{3/2}$ model

The model takes an assumed nuclear radius $R=$ 1.3 × 10⁻⁴ bohr and an assumed $E-U=$ −700 hartree. The point-nucleus entries in the table depend on neither value. Here $a=$ 0.606, and the exponent of $Q$ shifts by −0.0939, against −0.0917 from the leading term $-a^2/4$.

**Extent of the new term.** For the point nucleus the two first-order terms of $P$ are equal at

$$r_x=\frac{(2l+1)a}{2l\,D_U},$$

which is 0.00281 bohr, or 21.7 nuclear radii. Below $r_x$ the $r^l$ term is the larger one. At $r_x$ the finite sphere reduces it by the fraction 3.9 × 10⁻⁷.

**Value at the nuclear surface.** The first-order formula gives $P/Q=$ 0.145 at $r=R$. A calculation without expansion in $a$ uses $x=r/R$ and

$$P=x^{l+1}\sum_j p_jx^{2j},\qquad Q=x^l\sum_j q_jx^{2j},\qquad q_0=1 .$$

With $A=RD(0)$, $B=RW(0)$ and coefficients of negative index set to zero, the radial equations give

$$(2l+1+2j)p_j=Aq_j-\frac a2q_{j-1},\qquad 2j\,q_j=-Bp_{j-1}+\frac a2p_{j-2}\quad(j\ge1).$$

The first relation also holds at $j=0$. Summation through $j=4$ gives $P/Q=$ 0.148 at the surface. The finite nucleus thus takes $P/Q$ from zero at the centre to this value at $r=R$, beside the point-nucleus limit 0.155.

## Demand on G-spinors

For $\kappa=l$, take unnormalised G-spinors in restricted kinetic balance (RKB):

$$g_i=r^{l+1}e^{-\zeta_ir^2},\qquad f_i=\frac1{2c}\left(\frac{d}{dr}+\frac lr\right)g_i=\frac{1}{2c}\left[(2l+1)r^l-2\zeta_ir^{l+2}\right]e^{-\zeta_ir^2}.$$

**Finite $V(0)$.** The powers agree with the result. One pair with a common coefficient has $rQ/P\to(2l+1)/(2c)$. With separate coefficients, $P=\sum_ic_ig_i$ and $Q=\sum_id_if_i$, the correct ratio demands

$$\frac{\sum_id_i}{\sum_ic_i}=\frac{2c^2}{2c^2+E-V(0)} .$$

In the Bi model $E-V(0)=E-U+3Z/(2R)$, and the right side is 0.0378. Equal coefficients $d_i=c_i$ with a nonzero sum give 1, so they do not meet this demand.

**Point nucleus.** Every finite sum has $P=r^{l+1}$ times an even power series and $Q=r^l$ times an even power series. If neither vanishes identically, $P/Q$ is odd in $r$, and its limit at the origin is zero or infinite in magnitude. The required limit $a/(l+\gamma)$ is finite and nonzero, so no finite G-spinor expansion of this form attains it.

**Exponents near $r_x$.** The first-order point-nucleus form is $P\propto r^l(r_x+r)$, with logarithmic slope

$$\frac{d\ln P}{d\ln r}=l+\frac{r}{r+r_x},$$

which equals $l+\tfrac12$ at $r_x$. A sum of $g_i$ with positive $c_i$ has slope $l+1-2r^2\bar\zeta$, where $\bar\zeta$ is the mean exponent with weights $c_ie^{-\zeta_ir^2}$. Equality at $r_x$ requires

$$\bar\zeta=\frac{1}{4r_x^2},$$

which is 3.16 × 10⁴ bohr$^{-2}$ in the Bi model. At least one exponent must then reach this value.